# Lower-envelope phase diagram of GaAs(001) reconstructions from slab energies

A GaAs(001) surface held under arsenic vapour does not keep the atomic arrangement of a cut through the crystal. Surface atoms pair into dimers, some sites stay empty, and the pattern depends on how much arsenic the vapour offers. Suppose that total energies have been computed for several candidate patterns. The slabs contain different numbers of Ga and As atoms, so their energies cannot be compared directly. Which pattern is stable, and under which arsenic supply?

## Three slabs by hand

Take three candidates, each with eight (1×1) surface cells and the same back face, passivated by pseudo-hydrogen atoms:

| Pattern | Ga | As | $E$ (eV) |
|---|---|---|---|
| α2(2×4) | 30 | 26 | −206.0 |
| β2(2×4) | 30 | 28 | −213.0 |
| c(4×4), As–As dimers | 24 | 30 | −199.2 |

The stoichiometries belong to established structural models. The slab energies are round illustrative inputs, not results of an electronic-structure calculation. Energies are counted from isolated atoms and pseudo-hydrogens. The bulk energies, rough values for the real materials, are $E_{\rm Ga}=-2.8$ eV and $E_{\rm As}=-3.0$ eV per atom, and $E_{\rm GaAs}=-6.5$ eV per Ga–As pair.

A surface that exchanges atoms with its surroundings minimizes

$$\Omega=E-N_{\rm Ga}\mu_{\rm Ga}-N_{\rm As}\mu_{\rm As}.$$

The chemical potential $\mu$ is the energy at which the surroundings supply an atom. Temperature is left out of the energies for now. The two potentials are not independent: the surface sits on a GaAs crystal, and equilibrium with it requires

$$\mu_{\rm Ga}+\mu_{\rm As}=E_{\rm GaAs}.$$

Insert $\mu_{\rm Ga}=E_{\rm GaAs}-\mu_{\rm As}$ and collect the terms in $\mu_{\rm As}$:

$$\Omega=E-N_{\rm Ga}E_{\rm GaAs}-(N_{\rm As}-N_{\rm Ga})\mu_{\rm As}.$$

Let $m=N_{\rm As}-N_{\rm Ga}$ be the arsenic excess of the slab, and measure the potential from bulk arsenic, $u=\mu_{\rm As}-E_{\rm As}$. Then

$$\Omega(u)=\Phi-mu,\qquad \Phi=E-N_{\rm Ga}E_{\rm GaAs}-mE_{\rm As}.$$

Each slab has become a straight line. For β2(2×4), $m=28-30=-2$ and

$$\Phi=-213.0+30(6.5)-(-2)(-3.0)=-213.0+195.0-6.0=-24.0\ \text{eV}.$$

For α2(2×4), $m=-4$ and $\Phi=-206.0+195.0-12.0=-23.0$ eV. For c(4×4), $m=6$ and $\Phi=-199.2+156.0+18.0=-25.2$ eV. In eV, therefore,

$$\Omega_{\alpha2}=-23.0+4u,\quad \Omega_{\beta2}=-24.0+2u,\quad \Omega_{c}=-25.2-6u.$$

The negative values do not mean that cutting the crystal releases energy. They include the back face and its bonds to pseudo-hydrogen. This contribution is the same for all three slabs, so the differences have meaning and the absolute values do not.

Equating the lines in pairs gives

$$-23.0+4u=-24.0+2u\ \Rightarrow\ u=-0.50\ \text{eV},$$
$$-24.0+2u=-25.2-6u\ \Rightarrow\ u=-0.15\ \text{eV},$$
$$-23.0+4u=-25.2-6u\ \Rightarrow\ u=-0.22\ \text{eV}.$$

The third crossing is not a phase boundary. At $u=-0.22$ eV the two crossing lines stand at −23.88 eV, while β2(2×4) lies at −24.44 eV. A crossing counts if no other line passes below it. Following the lowest line from left to right gives α2(2×4), then β2(2×4) from −0.50 eV, then c(4×4) from −0.15 eV.

## Where the diagram ends

The potential $u$ cannot take any value we like. If $\mu_{\rm As}>E_{\rm As}$, arsenic atoms lower the energy by condensing as bulk arsenic. Equilibrium without such a deposit needs $\mu_{\rm As}\le E_{\rm As}$, or $u\le0$. Likewise, gallium droplets are avoided if $\mu_{\rm Ga}\le E_{\rm Ga}$. With the crystal condition this becomes

$$E_{\rm GaAs}-\mu_{\rm As}\le E_{\rm Ga}\ \Rightarrow\ \mu_{\rm As}\ge E_{\rm GaAs}-E_{\rm Ga}.$$

Subtracting $E_{\rm As}$ from both sides gives the full window:

$$\Delta H\le u\le0,\qquad \Delta H=E_{\rm GaAs}-E_{\rm Ga}-E_{\rm As}.$$

Here $\Delta H=-6.5+2.8+3.0=-0.70$ eV, the formation energy of GaAs per pair. If $\Delta H$ were positive, the window would be empty, because the compound would decompose into its elements.

The hand-made diagram thus has α2(2×4) from −0.70 to −0.50 eV, β2(2×4) from −0.50 to −0.15 eV, and c(4×4) from −0.15 eV to zero.

## The same diagram from a closed box

The bounds and crossings can be found without postulating a reservoir. Enclose a fixed number of atoms and one slab area of surface. The surface may be divided among patterns with area fractions $w_i$, $\sum_i w_i=1$; the remaining atoms form bulk GaAs. Let $D$ be the total number of As atoms minus the total number of Ga atoms. If there is no elemental deposit, $\sum_i w_i m_i=D$.

With $N$ gallium atoms in total, the bulk crystal holds $N-\sum_i w_iN_{{\rm Ga},i}$ pairs. The energy is

$$E_{\rm tot}=\sum_i w_iE_i+\Big(N-\sum_i w_iN_{{\rm Ga},i}\Big)E_{\rm GaAs}.$$

The definition of $\Phi$ gives $E_i-N_{{\rm Ga},i}E_{\rm GaAs}=\Phi_i+m_iE_{\rm As}$, so

$$E_{\rm tot}=NE_{\rm GaAs}+\sum_i w_i\Phi_i+DE_{\rm As}.$$

For $D$ between −4 and −2 the surface is shared by α2 and β2. The condition $-4(1-w)-2w=D$ gives the β2 fraction $w=(D+4)/2$. Adding one arsenic atom at fixed $N$ raises $D$ by one, and its energy is

$$\mu_{\rm As}=\frac{dE_{\rm tot}}{dD}=E_{\rm As}+\frac{\Phi_{\beta2}-\Phi_{\alpha2}}{2}=E_{\rm As}-0.50\ \text{eV}.$$

This is the crossing found before. The potential stays fixed while one pattern is converted into the other, as the pressure does while a liquid boils at fixed temperature. Beyond $D=6$ an added atom goes into bulk arsenic and $u=0$. Below $D=-4$ there is a gallium deposit; an added arsenic atom turns one of its atoms into GaAs, at an energy $E_{\rm GaAs}-E_{\rm Ga}$, so that $u=\Delta H$.

A linear program tested this picture with all seven candidates introduced below and with both elemental solids allowed. It minimized the total energy for 200 Ga atoms and $D=-5,-3,2,7$, without using the lines. Its constraint multipliers gave $u=-0.70,-0.50,-0.15,0$ eV.

The box also shows what is being neglected. Two patterns that share a surface meet along boundaries, which cost energy and may carry elastic strain. The straight-line construction drops these terms. They can alter the pattern near a crossing.

## The general method

Let slab $i$ have $n_i$ surface cells. Slabs of different area are compared per cell, so define

$$x_i=\frac{N_{{\rm As},i}-N_{{\rm Ga},i}}{n_i},\qquad a_i=\frac{\Phi_i}{n_i},\qquad \omega_i(u)=a_i-x_iu.$$

The stable phase at $u$ is the one with the smallest $\omega_i$. The curve $\omega_{\min}(u)=\min_i\omega_i(u)$ is the lower envelope.

Slab thickness drops out. Another GaAs bilayer adds $n_i$ atoms of each kind and, in a converged slab, the energy $n_iE_{\rm GaAs}$. The excess is unchanged, and the added energy cancels in $\Phi_i$. A different back face, the same for all slabs, adds the same constant to every $a_i$ and to every $x_i$. It shifts all lines by a common linear function and leaves their crossings in place. The cancellation fails if the back faces differ, or if the energies come from different functionals, basis sets or $k$-point densities.

Two lines cross where $a_i-x_iu=a_j-x_ju$. Moving the terms in $u$ to one side gives $(x_j-x_i)u=a_j-a_i$, hence

$$u_{ij}=\frac{a_j-a_i}{x_j-x_i}.$$

The envelope is built as follows.

1. Sort the slabs by increasing $x$. Among slabs of equal $x$ keep the one with the lowest $a$, since parallel lines never cross.
2. Put the first line on a list with starting point $-\infty$.
3. For each new line $k$, compute its crossing with the last line $j$ on the list. If this crossing is not above the starting point of $j$, remove $j$ and repeat with the line before it.
4. Otherwise append $k$, with the crossing as its starting point.
5. At the end, cut the intervals to $\Delta H\le u\le0$.

To see why this works, compare the new line with the envelope of the earlier ones. The envelope has slope $-x$ with an $x$ smaller than $x_k$, so $\omega_k-\omega_{\min}$ has a negative slope everywhere. It passes through zero once. To the right of that point the new line is lowest; to the left the old envelope stands. Every old line whose interval begins at or beyond the point has lost its place, and these are the lines that step 3 removes.

Sorting $N_s$ slabs takes of order $N_s\log N_s$ operations. The scan takes of order $N_s$, because each line is added once and removed at most once.

The argument also yields a physical rule. From left to right $x$ increases, so within this model a richer arsenic supply never selects a pattern with less arsenic excess.

The method was tested on 300 random sets of twelve slabs with 4, 8 or 16 cells. At sampled points of every interval the selected slab had the smallest $\Omega$ computed from both chemical potentials, within $10^{-9}$ eV per cell.

## Checking the atom counts

An error in $m$ changes the slope of a line and can rearrange the diagram. Electron counting offers a check. In the models used here, each bond and each As lone pair holds two electrons, while the dangling orbitals of Ga are empty.

Consider β2(2×4) on eight cells. It has a full As layer, six Ga atoms above it and four As atoms on top. The full layer has 16 upward orbitals. Each brings $5/4$ electron, because an As atom shares five electrons among four bonds. The supply is

$$16\times\tfrac54+6\times3+4\times5=58.$$

Each added atom has two bonds downward: 12 from Ga and 8 from As. There are three As dimers, two on top and one in the trench left by the missing Ga atoms. The lower As layer keeps $16-12=4$ free orbitals and the top atoms have 8. The dimers use six of these twelve, leaving six lone pairs. The demand is

$$2(12+8+3+6)=58.$$

All seven models pass this test. Leaving out one top As atom in β2(2×4) makes it fail. A balanced count does not show that a structure has low energy; it supports the bookkeeping.

## Seven candidates

Four more models now join the list: β2(4×2), α(2×4), β(2×4), and c(4×4) with Ga–As dimers. With $a$ counted from its value for β2(2×4) and $x$ left as defined, the lines are:

| Pattern | $x$ | $a$ (eV/cell) |
|---|---|---|
| β2(4×2) | −0.75 | 0.3250 |
| α(2×4) | −0.50 | 0.1625 |
| α2(2×4) | −0.50 | 0.1250 |
| β(2×4) | −0.25 | 0.0250 |
| β2(2×4) | −0.25 | 0 |
| c(4×4), Ga–As | 0 | −0.0250 |
| c(4×4), As–As | 0.75 | −0.1500 |

Step 1 removes α(2×4) and β(2×4), which lie above parallel lines. The list begins with β2(4×2). Next comes α2(2×4), starting at

$$u=\frac{0.1250-0.3250}{-0.50+0.75}=-0.80\ \text{eV},$$

and β2(2×4), starting at $-0.1250/0.25=-0.50$ eV. The c(4×4) phase with Ga–As dimers is appended at $-0.0250/0.25=-0.10$ eV. The last line crosses it at

$$u=\frac{-0.1500+0.0250}{0.75}=-0.17\ \text{eV}.$$

This lies to the left of −0.10 eV, so the Ga–As dimer phase is removed. The crossing with β2(2×4) is at $-0.1500/1.00=-0.15$ eV, to the right of −0.50 eV, and the scan ends.

Cutting at $\Delta H=-0.70$ eV removes β2(4×2), whose field ends at −0.80 eV. It belongs to the envelope but not to the phase diagram: gallium droplets form first. The three fields found by hand remain.

## How firmly is a phase rejected?

A rejected phase misses by the smallest value of $\omega_i-\omega_{\min}$ in the window. A straight line minus a concave envelope is convex, and here it is made of straight pieces. Its minimum can therefore be found by checking the breakpoints and the ends of the window.

For c(4×4) with Ga–As dimers the minimum is at $u=-0.15$ eV. Per slab and relative to the $\Phi$ of β2(2×4), its energy there is $8(-0.0250)=-0.20$ eV. The β2(2×4) line stands at $2u=-0.30$ eV. The margin is 0.10 eV per slab of eight cells. The margins of β2(4×2) and β(2×4) are 0.20 eV, and that of α(2×4) is 0.30 eV. In each case, lowering the slab energy by 0.002 eV more than the margin made the phase appear; lowering it by 0.002 eV less did not.

Boundaries move as well. For slabs of equal area, $u_{ij}=(\Phi_j-\Phi_i)/(m_j-m_i)$. An error $\delta E$ in slab $j$ alone enters $\Phi_j$ directly, so

$$\delta u_{ij}=\frac{\delta E}{m_j-m_i}.$$

For an assumed error of 0.1 eV in the arsenic-richer slab, the α2/β2 boundary moves by $0.1/2=0.05$ eV and the β2/c(4×4) boundary by $0.1/8\approx0.013$ eV. Phases of similar composition have the less certain boundary, because their lines cross at a small angle. This formula holds while the order of phases is unchanged. An error of 0.1 eV also equals the smallest margin above. The Ga–As dimer phase appears if its slab energy is lowered by slightly more than this, or if it is lowered by 0.1 eV while that of c(4×4) with As–As dimers is raised by 0.1 eV.

An incomplete list is a different source of error. At each $u$, a new candidate either lies below the old envelope and replaces the stable phase, or leaves that phase in place. It can shorten or remove an old field, but cannot widen one.

## From chemical potential to vapour pressure

Let the surface be in equilibrium with As₂ vapour. One molecule supplies two atoms, so $\mu_{\rm As}=\tfrac12\mu_{{\rm As}_2}$. For an ideal gas at fixed temperature, $\mu_{{\rm As}_2}=kT\ln p$ plus a constant. The constant is fixed by $u=0$ at $p_{\rm sat}$, the As₂ partial pressure over bulk arsenic at the same temperature:

$$u=\tfrac12kT\ln\frac{p}{p_{\rm sat}}.$$

At 850 K, $kT=0.0732$ eV, and a factor of ten in pressure changes $u$ by 0.084 eV. The static boundary at −0.15 eV corresponds to $p/p_{\rm sat}\approx2\times10^{-2}$, and that at −0.50 eV to about $10^{-6}$. The β2(2×4) field, 0.35 eV wide, covers about four decades of As₂ partial pressure at this fixed temperature. These are not total pressures. Equilibrium vapour also holds As₄, whose pressure varies as $e^{4u/kT}$ and which dominates at 850 K from saturation down past −0.15 eV. There the total pressure is roughly $3\times10^{-4}$ of its saturation value.

## What temperature does to the diagram

At growth temperature, free energies replace energies, and $u$ is measured from the free energy of bulk arsenic. The gallium-rich bound becomes the formation free energy of GaAs. Two contributions can be sized.

The first is lattice vibration. In the classical limit a mode of frequency $\nu$ has free energy $kT\ln(h\nu/kT)$, and each atom has three modes. Taking frequencies proportional to Debye temperatures $\theta$, the bound rises by

$$3kT\ln\frac{\theta_{\rm GaAs}^2}{\theta_{\rm Ga}\theta_{\rm As}}
=3(0.0732)\ln\frac{350^2}{320\times280}\approx0.07\ \text{eV}.$$

The full Debye free energy also gives 0.07 eV. The Debye temperatures, in kelvin, are rough values; a 5% change in $\theta_{\rm GaAs}$ alone shifts the result by 0.02 eV. The value for gallium is a low-temperature one. Debye temperatures that reproduce the tabulated room-temperature entropies, about 320, 225 and 280 K for GaAs, Ga and As, give 0.11 eV instead.

The second is melting. Gallium melts near 300 K with a latent heat $L$ of roughly 0.06 eV per atom. If $L$ is constant, the melting entropy is $L/T_m$, and

$$G_{\rm liquid}-G_{\rm solid}=L\left(1-\frac{T}{T_m}\right)=0.06\left(1-\frac{850}{300}\right)=-0.11\ \text{eV}.$$

Droplets are then more favourable than the solid used in the static bound, so the bound rises by another 0.11 eV. Together the terms move it from −0.70 to about −0.52 eV. If the α2/β2 boundary stayed at −0.50 eV, the α2(2×4) field would shrink from 0.20 to 0.02 eV.

That boundary need not stay, because the slabs and the arsenic reference vibrate too. If every slab atom vibrates as in bulk GaAs, the vibrational free energy of each excess As atom is higher than in bulk arsenic by

$$3kT\ln\frac{\theta_{\rm GaAs}}{\theta_{\rm As}}=3(0.0732)\ln\frac{350}{280}\approx0.05\ \text{eV}.$$

This adds $0.05\,m$ eV to each $\Phi$, so all crossings rise by 0.05 eV, which multiplies the static values of $p/p_{\rm sat}$ at the boundaries by about four. The α2(2×4) field is then about 0.07 eV wide. With the entropy-matched Debye temperatures the common rise is 0.03 eV, the bound lies near −0.48 eV, and the field is only 0.01 to 0.02 eV wide.

Surface atoms may also vibrate differently from those in the bulk. Suppose that in one of the two phases eight atoms vibrate at frequencies 10% lower than in the other. This assumed softening lowers its free energy by 0.19 eV per slab and moves the boundary by $0.19/2\approx0.09$ eV. If β2(2×4) is the softer phase, the boundary falls below the new bound and the α2(2×4) field vanishes. If α2(2×4) is softer, its field widens. Two equally likely arrangements per slab area would contribute $kT\ln2=0.05$ eV, a shift of 0.03 eV. The static energies therefore do not settle whether this field exists at 850 K. The β2/c(4×4) boundary shares the common rise of 0.05 eV, but it responds less to differences between the phases: the same softening and the same two arrangements move it by only 0.02 and 0.01 eV. This holds while no third phase intervenes. The same softening in the Ga–As dimer phase exceeds its margin of 0.10 eV and opens a field about 0.06 eV wide between β2(2×4) and c(4×4) with As–As dimers. Two free orientations for each of its three dimers, $kT\ln8=0.15$ eV, would also make it appear.

## Beside the real surface

The formation energy near −0.7 eV is close to that of real GaAs, and 850 K is a realistic growth temperature. On real GaAs(001), c(4×4) patterns occur under arsenic-rich conditions, (2×4) patterns at lower arsenic supply, and (4×2)-type patterns at the gallium-rich end. The example has the first two in this order, but its slab energies were chosen, so this is no prediction. Its gallium-rich end should not be read as the real one, because the list lacks the ζ(4×2) model. The static treatment also fails there: the estimated rise of the bound, 0.18 to 0.22 eV depending on the Debye temperatures, amounts to between two and three decades of As₂ pressure at 850 K. Finally, a growing surface receives Ga and As beams and is not in equilibrium with a vapour. The pressure ratios above are equilibrium values, not settings for a beam source, and the shift caused by growth kinetics has not been estimated here.

## Computed values

```
Bulk energies Ga, As, GaAs: -2.8, -3.0, -6.5 eV
Window of u: -0.700 to 0.000 eV
Lattice constant 0.565 nm; slab area 1.2769 nm2
Slab: N_Ga, N_As, E (eV), x per cell, a - a[b2(2x4)] (eV/cell)
  b2(4x2): 36, 30, -237.4, -0.750, 0.3250
  a(2x4): 32, 28, -218.7, -0.500, 0.1625
  a2(2x4): 30, 26, -206.0, -0.500, 0.1250
  b(2x4): 32, 30, -225.8, -0.250, 0.0250
  b2(2x4): 30, 28, -213.0, -0.250, 0.0000
  c(4x4)GaAs: 27, 27, -199.7, 0.000, -0.0250
  c(4x4)AsAs: 24, 30, -199.2, 0.750, -0.1500
Stable phases and their intervals of u (eV)
  a2(2x4): -0.7000 to -0.5000
  b2(2x4): -0.5000 to -0.1500
  c(4x4)AsAs: -0.1500 to 0.0000
Unclipped envelope: first u of each phase (eV)
  b2(4x2): -inf
  a2(2x4): -0.8000
  b2(2x4): -0.5000
  c(4x4)AsAs: -0.1500
Closed-system test: total slab As excess, u (eV)
  -5.0, -0.7000
  -3.0, -0.5000
  2.0, -0.1500
  7.0, 0.0000
Margin of rejected phases (eV per 8-cell slab)
  b2(4x2): 0.2000
  a(2x4): 0.3000
  b(2x4): 0.2000
  c(4x4)GaAs: 0.1000
Energy relative to b2(2x4) at u = low end, middle, 0 (eV/nm2)
  b2(4x2): -0.157, 0.940, 2.036
  a(2x4): -0.078, 0.470, 1.018
  a2(2x4): -0.313, 0.235, 0.783
  b(2x4): 0.157, 0.157, 0.157
  b2(2x4): 0.000, 0.000, 0.000
  c(4x4)GaAs: 0.940, 0.392, -0.157
  c(4x4)AsAs: 3.446, 1.253, -0.940
T = 850 K, kT = 0.0732 eV; u per As2 decade 0.0843 eV
Boundary u (eV), As2 p/p_sat, shifts (eV): error, soft, config
  -0.5000, 1.18e-06, 0.0500, 0.0933, 0.0254
  -0.1500, 1.66e-02, 0.0125, 0.0233, 0.0063
Assumed slab error 0.1 eV; softening 10% of 8 atoms: -0.1866 eV; kT ln2 0.0508 eV
Debye T of GaAs, Ga, As: 350, 320, 280 K
Ga latent heat 0.06 eV/atom, melting point 300 K
Rise of Ga-rich bound: phonons 0.0692, melting 0.1100 eV
Ga-rich bound at T: -0.5208 eV; width left to a2(2x4): 0.0208 eV
```
